# Why a Recoiling Optical Loss W Needs Incident Energy 2W: a program that tests the result

```python
"""
Result under test: an electron of energy E = k^2/2 can excite a sharp loss
omega(q) = W + q^2/2 only if E >= 2W (Hartree atomic units).
W: optical loss; q: momentum transfer; k: incident momentum;
m, M: masses of the primary electron and of the recoiling excitation.
The single optical loss has strength A, with A*W = pi*plasma_energy^2/2.
The polymer-resist energies are rough typical values, not measured data.
Putting the whole sum-rule strength into the single loss or the broad band
overstates a polymer's static screening, so the mean free paths illustrate
the model and are not predictions for a real resist.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

EV = const.physical_constants["Hartree energy in eV"][0]
NM = const.physical_constants["Bohr radius"][0] * 1e9
C = 1 / const.alpha
W = 22.0 / EV
PLASMA = 20.0 / EV
E_LOW, E_HIGH = 33.0 / EV, 80.0 / EV
GAP, WIDTH = 5.0 / EV, 15.0 / EV
A = np.pi * PLASMA**2 / (2 * W)


def least_outgoing(energy, loss, m=1.0, M=1.0):
    """Unrestricted minimum over all three outgoing momentum components."""
    k_vec = np.array([np.sqrt(2 * m * energy), 0.0, 0.0])

    def total(p):
        recoil = k_vec - p
        return p @ p / (2 * m) + recoil @ recoil / (2 * M) + loss

    found = minimize(total, [0.1, 0.3, -0.2], method="BFGS",
                     options={"gtol": 1e-7})
    return found.fun, found.x


def vector_threshold(loss, m=1.0, M=1.0):
    return brentq(lambda e: e - least_outgoing(e, loss, m, M)[0],
                  0.9 * loss, 6 * loss, xtol=1e-10)


for loss, m, M in [(0.3, 1, 1), (W, 1, 1), (W, 1, 3),
                   (W, 1, 0.5), (W, 0.8, 1), (W, 1, 1e4)]:
    assert np.isclose(vector_threshold(loss, m, M),
                      loss * (1 + m / M), rtol=1e-6)

threshold = vector_threshold(W)
k_threshold = np.sqrt(2 * threshold)
minimum, p_out = least_outgoing(threshold, W)
q_threshold = np.linalg.norm(np.array([k_threshold, 0, 0]) - p_out)
loss_threshold = W + q_threshold**2 / 2
kept_threshold = p_out @ p_out / 2
assert np.allclose(p_out, [np.sqrt(W), 0, 0], atol=1e-5)
assert np.isclose(loss_threshold, 1.5 * W, rtol=1e-5)
assert np.isclose(kept_threshold, 0.5 * W, rtol=1e-5)


def q_limits(energy, loss):
    k = np.sqrt(2 * energy)
    root = np.sqrt(k**2 - 4 * loss)
    return (k - root) / 2, (k + root) / 2


# The allowed window from the momentum triangle, without solving a quadratic.
k_high = np.sqrt(2 * E_HIGH)
q_grid = np.linspace(0, 2 * k_high, 100001)
final_energy = E_HIGH - W - q_grid**2 / 2
k_final = np.sqrt(np.maximum(final_energy, 0))
k_final *= np.sqrt(2)
allowed = ((final_energy >= 0) & (q_grid >= k_high - k_final)
           & (q_grid <= k_high + k_final))
q_minus, q_plus = q_limits(E_HIGH, W)
step = q_grid[1] - q_grid[0]
assert abs(q_grid[allowed][0] - q_minus) < 2 * step
assert abs(q_grid[allowed][-1] - q_plus) < 2 * step
energy_sum = W + q_grid[allowed][0]**2 / 2 + q_grid[allowed][-1]**2 / 2
assert np.isclose(energy_sum, E_HIGH, rtol=2e-4)


def recoil_sequence(energy, loss, max_steps=80):
    """Raise q to the least value needed by the previous loss."""
    k, q = np.sqrt(2 * energy), 0.0
    losses = []
    for _ in range(max_steps):
        current = loss + q**2 / 2
        losses.append(current)
        if current > energy:
            return losses, q, False
        q = k - np.sqrt(2 * (energy - current))
    return losses, q, True


low_losses, low_q, low_settles = recoil_sequence(E_LOW, W)
high_losses, high_q, high_settles = recoil_sequence(E_HIGH, W)
assert not low_settles
assert high_settles and np.isclose(high_q, q_minus, rtol=1e-10)


def blocked_threshold(fermi, loss):
    """Scan outgoing speed and angle with an outgoing-energy floor."""
    k_floor = np.sqrt(2 * fermi)
    p = np.linspace(k_floor, k_floor + 3, 6001)[:, None]
    mu = np.linspace(-1, 1, 21)[None, :]

    def spare(energy):
        k = np.sqrt(2 * energy)
        total = p**2 / 2 + loss + (k**2 + p**2 - 2 * k * p * mu) / 2
        return energy - total.min()

    return brentq(spare, loss, 8 * loss, xtol=1e-9)


blocked = {}
for ratio in (0.25, 1.0, 2.0):
    fermi = ratio * W
    blocked[ratio] = blocked_threshold(fermi, W)
    expected = 2 * W if ratio <= 0.5 else fermi + W + W**2 / (4 * fermi)
    assert np.isclose(blocked[ratio], expected, rtol=1e-5)


def log_factor(energy, loss):
    low, high = q_limits(energy, loss)
    return 0.5 * np.log(high * (high + low / 2)
                        / (low * (low + high / 2)))


def pole_inverse_path(energy):
    return A * log_factor(energy, W) / (np.pi * energy)


def direct_inverse_path(energy, optical_loss):
    """Golden-rule integral over q and angle, before using q limits."""
    k = np.sqrt(2 * energy)
    nq, nmu = 1600, 4000
    q_values = (np.arange(nq) + 0.5) * 2 * k / nq
    mu = (np.arange(nmu) + 0.5) / nmu
    total = 0.0
    for q in q_values:
        omega = k * q * mu - q**2 / 2
        base = omega - q**2 / 2
        base = base[base > 0]
        if base.size:
            total += np.sum(optical_loss(base) * base / (base + q**2 / 2))
    return 2 / (np.pi * k) * total * (2 * k / nq) / nmu


def narrow_loss(omega):
    sigma = 0.01 * W
    return (A * np.exp(-0.5 * ((omega - W) / sigma)**2)
            / (np.sqrt(2 * np.pi) * sigma))


pole_high = pole_inverse_path(E_HIGH)
direct_high = direct_inverse_path(E_HIGH, narrow_loss)
# The tolerance covers the finite narrow width and the angular grid.
assert np.isclose(pole_high, direct_high, rtol=5e-3)
assert direct_inverse_path(E_LOW, narrow_loss) < 1e-20

E_near = 2 * W * (1 + 1e-4)
near_low, near_high = q_limits(E_near, W)
near_integral = quad(lambda q: 1 / (q * (W + q**2 / 2)),
                     near_low, near_high)[0]
near_rate = A * W * near_integral / (np.pi * E_near)
near_law = (2 * A * np.sqrt(2 * (E_near - 2 * W))
            / (3 * np.pi * E_near * np.sqrt(W)))
assert np.isclose(near_rate, near_law, rtol=1e-3)

# A flat loss is open at the lower energy.
k_low = np.sqrt(2 * E_LOW)
k_flat = np.sqrt(2 * (E_LOW - W))
flat_integral = quad(lambda q: 1 / q, k_low - k_flat, k_low + k_flat)[0]
flat_rate = A * flat_integral / (np.pi * E_LOW)


def broad_shape(omega):
    value = (PLASMA**2 * WIDTH * omega
             / ((W**2 - omega**2)**2 + WIDTH**2 * omega**2))
    return np.where(omega >= GAP, value, 0.0)


strength = quad(lambda w: w * float(broad_shape(w)), GAP, np.inf)[0]
broad_scale = np.pi * PLASMA**2 / 2 / strength


def broad_loss(omega):
    return broad_scale * broad_shape(omega)


def broad_inverse_path(energy):
    value = quad(lambda w: float(broad_loss(w)) * log_factor(energy, w),
                 GAP, energy / 2, epsabs=1e-9)[0]
    return value / (np.pi * energy)


broad_low = broad_inverse_path(E_LOW)
broad_high = broad_inverse_path(E_HIGH)
# The tolerance covers the grid error at the sharp optical onset.
assert np.isclose(broad_low, direct_inverse_path(E_LOW, broad_loss),
                  rtol=1e-2)
open_strength = quad(lambda w: w * float(broad_loss(w)),
                     GAP, E_LOW / 2)[0] / (np.pi * PLASMA**2 / 2)


def collinear_threshold(momentum, kinetic, dispersion):
    """Threshold for convex kinetic and excitation energies."""
    def spare(energy):
        k = momentum(energy)
        found = minimize_scalar(
            lambda q: kinetic(k - q) + dispersion(q),
            bounds=(0, k), method="bounded", options={"xatol": 1e-10})
        return energy - found.fun
    return brentq(spare, 0.9 * W, 4 * W, xtol=1e-11)


other_threshold = collinear_threshold(
    lambda e: np.sqrt(2 * e), lambda p: p**2 / 2,
    lambda q: np.sqrt(W**2 + q**4 / 4))
assert np.isclose(other_threshold, 3 * np.sqrt(3) * W / 4, rtol=1e-7)

relativistic_threshold = collinear_threshold(
    lambda e: np.sqrt(2 * e + e**2 / C**2),
    lambda p: p**2 / (np.sqrt(1 + p**2 / C**2) + 1),
    lambda q: W + q**2 / 2)
assert abs(relativistic_threshold - threshold) < 1e-3 * W

light_threshold = vector_threshold(W, m=0.8)
heavy_threshold = vector_threshold(W, m=1.2)
exchange_ratio = (q_threshold / k_threshold)**2
exchange_factor = 1 - exchange_ratio + exchange_ratio**2
thermal_energy = const.k * 300 / const.e


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Optical loss W", W * EV, "eV")
show("Valence plasma energy", PLASMA * EV, "eV")
show("Lower electron energy", E_LOW * EV, "eV")
show("Higher electron energy", E_HIGH * EV, "eV")
show("Threshold from vector minimization", threshold * EV, "eV")
show("Threshold in atomic units", threshold, "hartree", 4)
show("Threshold incident momentum", k_threshold, "1/bohr", 4)
show("Threshold momentum transfer", q_threshold, "1/bohr", 4)
show("Threshold loss", loss_threshold * EV, "eV")
show("Threshold outgoing electron energy", kept_threshold * EV, "eV")
least_low = least_outgoing(E_LOW, W)[0]
show("Least outgoing total at lower energy", least_low * EV, "eV")
show("Energy shortfall at lower energy", (least_low - E_LOW) * EV, "eV")
for index, value in enumerate(low_losses):
    show(f"Lower-energy recoil sequence, loss {index}", value * EV, "eV")
for index, value in enumerate(high_losses[:4]):
    show(f"Higher-energy recoil sequence, loss {index}", value * EV, "eV")
show("Higher-energy incident momentum", k_high, "1/bohr", 4)
show("Higher-energy minimum q", q_minus, "1/bohr", 4)
show("Higher-energy maximum q", q_plus, "1/bohr", 4)
show("Higher-energy minimum loss", (W + q_minus**2 / 2) * EV, "eV")
show("Higher-energy maximum loss", (W + q_plus**2 / 2) * EV, "eV")
show("Single-loss path at higher energy", NM / pole_high, "nm", 4)
show("Direct-integral path at higher energy", NM / direct_high, "nm", 4)
show("Flat-loss path at lower energy", NM / flat_rate, "nm", 4)
for ratio, value in blocked.items():
    show(f"Blocked threshold for E_F/W={ratio:g}", value * EV, "eV")
show("Broad-loss width parameter", WIDTH * EV, "eV")
show("Broad-loss optical onset", GAP * EV, "eV")
show("Broad-loss threshold", vector_threshold(GAP) * EV, "eV")
show("Broad-loss path at lower energy", NM / broad_low, "nm", 4)
show("Broad-loss path at higher energy", NM / broad_high, "nm", 4)
show("Optical sum strength open at lower energy", 100 * open_strength, "%")
show("Threshold for sqrt(W^2+q^4/4)", other_threshold * EV, "eV")
show("Threshold for primary mass 0.8", light_threshold * EV, "eV")
show("Threshold for primary mass 1.2", heavy_threshold * EV, "eV")
show("Threshold shift with only the primary relativistic",
     (relativistic_threshold - threshold) * EV * 1000, "meV")
show("Coulomb strength 1/v at threshold", 1 / k_threshold, "(a.u.)")
show("Ochkur factor at threshold, without identical-electron cutoff", exchange_factor, "", 4)
show("Thermal energy at 300 K", thermal_energy, "eV", 4)
print("finished without a failed check")
```

Running it gives:

```
Optical loss W: 22.000 eV
Valence plasma energy: 20.000 eV
Lower electron energy: 33.000 eV
Higher electron energy: 80.000 eV
Threshold from vector minimization: 44.000 eV
Threshold in atomic units: 1.6170 hartree
Threshold incident momentum: 1.7983 1/bohr
Threshold momentum transfer: 0.8992 1/bohr
Threshold loss: 33.000 eV
Threshold outgoing electron energy: 11.000 eV
Least outgoing total at lower energy: 38.500 eV
Energy shortfall at lower energy: 5.500 eV
Lower-energy recoil sequence, loss 0: 22.000 eV
Lower-energy recoil sequence, loss 1: 27.895 eV
Lower-energy recoil sequence, loss 2: 34.146 eV
Higher-energy recoil sequence, loss 0: 22.000 eV
Higher-energy recoil sequence, loss 1: 23.765 eV
Higher-energy recoil sequence, loss 2: 24.089 eV
Higher-energy recoil sequence, loss 3: 24.152 eV
Higher-energy incident momentum: 2.4248 1/bohr
Higher-energy minimum q: 0.3991 1/bohr
Higher-energy maximum q: 2.0257 1/bohr
Higher-energy minimum loss: 24.167 eV
Higher-energy maximum loss: 77.833 eV
Single-loss path at higher energy: 0.4479 nm
Direct-integral path at higher energy: 0.4479 nm
Flat-loss path at lower energy: 0.1459 nm
Blocked threshold for E_F/W=0.25: 44.000 eV
Blocked threshold for E_F/W=1: 49.500 eV
Blocked threshold for E_F/W=2: 68.750 eV
Broad-loss width parameter: 15.000 eV
Broad-loss optical onset: 5.000 eV
Broad-loss threshold: 10.000 eV
Broad-loss path at lower energy: 1.5678 nm
Broad-loss path at higher energy: 0.5919 nm
Optical sum strength open at lower energy: 10.166 %
Threshold for sqrt(W^2+q^4/4): 28.579 eV
Threshold for primary mass 0.8: 39.600 eV
Threshold for primary mass 1.2: 48.400 eV
Threshold shift with only the primary relativistic: 1.658 meV
Coulomb strength 1/v at threshold: 0.556 (a.u.)
Ochkur factor at threshold, without identical-electron cutoff: 0.8125
Thermal energy at 300 K: 0.0259 eV
finished without a failed check
```
